**Cyclic shifts and reversal of a three-step deposition cycle**

The program shows that cyclic shifts of a deposition cycle preserve its convergence eigenvalues, whereas reversing three steps can change them. A, B and C are the reactant steps, with conversions $a$, $b$ and $c$; the convergence eigenvalues act on deviations of the surface fractions that sum to zero. Its assertions cover random cycles, the trace condition for reversal, the exceptions for two surface states and common detailed balance, and the formulas for one-way chemistry. Direct integration of the pulse kinetics recovers the reversed eigenvalue and the sum and product of the forward pair from the simulated growth. For the example, the largest modulus is 0.025 for ABC, BCA and CAB, and 0.73 for the three reversed orders, with steady growth of 0.77 and 0.43 nm per cycle. The output also sizes one side reaction, the attack of trimethylaluminium on amines, as well as carry-over, cooling, steric blocking and site loss. If trimethylaluminium attacks amines as fast as acid groups, the difference in convergence disappears, but the reversed film takes up little of reactant C.

## Verification by program

```python
"""Result under test: cyclic shifts of a deposition cycle keep its convergence
eigenvalues; reversal of three steps can change them.
Surface fractions p = (acid/hydroxyl, aluminium-methyl, amine), a column vector.
Step A (trimethylaluminium): state 0 -> 1, conversion a
Step B (ethanolamine):       state 1 -> 2, conversion b
Step C (maleic anhydride):   state 2 -> 0, conversion c
An order such as 'ABC' is read in time: A acts first.
Convergence eigenvalues act on deviations whose components sum to zero.
Exposure = rate constant times pulse time; conversion = 1 - exp(-exposure).
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm

rng = np.random.default_rng(4)
ROUTE = {"A": (0, 1), "B": (1, 2), "C": (2, 0)}
BASIS = np.array([[1.0, 0.0], [-1.0, 1.0], [0.0, -1.0]])
BASIS_INV = np.linalg.pinv(BASIS)


def deviation(K):
    """Restriction of a probability-conserving matrix to zero-sum vectors."""
    return BASIS_INV @ K @ BASIS


def conv_eigs(K):
    return np.linalg.eigvals(deviation(K))


def dominant(K):
    ev = conv_eigs(K)
    z = ev[np.argmax(abs(ev))]
    return complex(z.real, abs(z.imag))


def spectral_distance(X, Y):
    """Largest distance from an eigenvalue of one matrix to the other spectrum."""
    d = abs(np.linalg.eigvals(X)[:, None] - np.linalg.eigvals(Y)[None, :])
    return max(d.min(axis=0).max(), d.min(axis=1).max())


def product_in_time(mats):
    K = np.eye(len(mats[0]))
    for M in mats:
        K = M @ K
    return K


# ---------- general statements ----------
steps = []
for _ in range(4):
    M = rng.random((5, 5))
    steps.append(M / M.sum(axis=0))
K0 = product_in_time(steps)
for shift in range(1, 4):
    K1 = product_in_time(steps[shift:] + steps[:shift])
    assert np.allclose(np.poly(K0), np.poly(K1), atol=1e-12)

# three states: trace change on reversal equals a Pauli triple product
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]])]


def pauli_vector(M):
    return np.array([np.trace(M @ s) / 2 for s in pauli])


for _ in range(20):
    A, B, C = rng.normal(size=(3, 2, 2))
    change = np.trace(C @ B @ A) - np.trace(A @ B @ C)
    va, vb, vc = map(pauli_vector, (A, B, C))
    assert abs(change - 4j * np.dot(vc, np.cross(vb, va))) < 1e-11
    assert abs(change - np.trace(C @ (B @ A - A @ B))) < 1e-11

# noncommuting steps with one common detailed balance: reversal is harmless
weights = np.array([0.2, 0.3, 0.5])
balanced = []
for _ in range(3):
    S = rng.random((3, 3))
    S = S + S.T
    np.fill_diagonal(S, 0.0)
    G = S / weights[None, :]
    G -= np.diag(G.sum(axis=0))
    balanced.append(expm(0.3 * G))
commutator_size = np.linalg.norm(balanced[0] @ balanced[1]
                                 - balanced[1] @ balanced[0])
assert commutator_size > 1e-4
balanced_gap = spectral_distance(product_in_time(balanced),
                                 product_in_time(balanced[::-1]))
assert balanced_gap < 1e-10

# two surface states: reversal is harmless for any three steps
u = sp.symbols("u0:6")
lam = sp.symbols("lam")
two = [sp.Matrix([[1 - u[2*i], u[2*i+1]], [u[2*i], 1 - u[2*i+1]]])
       for i in range(3)]
poly_gap = ((two[2]*two[1]*two[0]).charpoly(lam).as_expr()
            - (two[0]*two[1]*two[2]).charpoly(lam).as_expr())
assert sp.expand(poly_gap) == 0

# ---------- one-way chemistry, symbolic ----------
a, b, c = sp.symbols("a b c", positive=True)


def symbolic_step(name, conversion):
    i, f = ROUTE[name]
    M = sp.eye(3)
    M[i, i] -= conversion
    M[f, i] += conversion
    return M


SA, SB, SC = (symbolic_step(n, v) for n, v in zip("ABC", (a, b, c)))
x, y, z = 1 - a, 1 - b, 1 - c
sum_fwd = x*y + y*z + z*x - x*y*z
sum_rev = x + y + z - 1
inverse_turnover_fwd = 1/a + 1/b + 1/c - 2
inverse_turnover_rev = 1/a + 1/b + 1/c - 1
for K, total, inv_turn in ((SC*SB*SA, sum_fwd, inverse_turnover_fwd),
                           (SA*SB*SC, sum_rev, inverse_turnover_rev)):
    cp = K.charpoly(lam).as_expr()
    predicted = (lam - 1) * (lam**2 - total*lam + x*y*z)
    assert sp.expand(cp - predicted) == 0
    assert sp.simplify(sp.diff(cp, lam).subs(lam, 1) - a*b*c*inv_turn) == 0
assert sp.expand((SC*SB*SA).trace() - (SA*SB*SC).trace() - a*b*c) == 0


def one_way(name, conversion):
    return np.array(symbolic_step(name, conversion).tolist(), dtype=float)


def idx_cycle(order, conv):
    return product_in_time([one_way(s, conv[s]) for s in order])


for _ in range(200):
    conv = dict(zip("ABC", rng.uniform(0.01, 0.99, 3)))
    for order in ("ABC", "CBA"):
        assert max(abs(conv_eigs(idx_cycle(order, conv)))) < 1
saturated = dict(A=1.0, B=1.0, C=1.0)
sat_fwd = np.sort(conv_eigs(idx_cycle("ABC", saturated)).real)
sat_rev = np.sort(conv_eigs(idx_cycle("CBA", saturated)).real)
assert np.allclose(sat_fwd, [0, 0], atol=1e-7)
assert np.allclose(sat_rev, [-1, 0], atol=1e-7)
# A and B complete, C partial: extinction after one or two cycles
partial = dict(A=1.0, B=1.0, C=0.8)
D_abc = deviation(idx_cycle("ABC", partial))
D_bca = deviation(idx_cycle("BCA", partial))
assert np.linalg.norm(D_abc) < 1e-12 and np.linalg.norm(D_bca) > 0.1
assert np.linalg.norm(D_bca @ D_bca) < 1e-12

# ---------- example: exposures from gas kinetics ----------
T0, pressure_torr, site_area_nm2 = 400.0, 0.01, 0.25
H, Cc, N, O, Al = 1.008, 12.011, 14.007, 15.999, 26.982
molar_mass = dict(A=Al + 3*Cc + 9*H, B=2*Cc + 7*H + N + O, C=4*Cc + 2*H + 3*O)
reaction_prob = dict(A=1e-3, B=5e-4, C=3e-4)
pulse_s = dict(A=0.5, B=1.0, C=1.5)
thick_nm = dict(A=0.3, B=0.3, C=0.4)
barrier_eV = 0.3


def rate_constants(T):
    """Conversions per site and second; reaction probabilities refer to T0."""
    out = {}
    arrhenius = np.exp(-barrier_eV * const.e / const.k * (1/T - 1/T0))
    for s in "ABC":
        m = molar_mass[s] * const.atomic_mass
        flux = pressure_torr * const.torr / np.sqrt(2*np.pi*m*const.k*T)
        out[s] = flux * site_area_nm2 * 1e-18 * reaction_prob[s] * arrhenius
    return out


rate = rate_constants(T0)
exposure = {s: rate[s] * pulse_s[s] for s in "ABC"}
conv = {s: 1 - np.exp(-exposure[s]) for s in "ABC"}


def generator(s, amine=0.0, dead=0.0):
    G = np.zeros((3, 3))
    i, f = ROUTE[s]
    G[i, i], G[f, i] = -1.0, 1.0
    if s == "A":                 # trimethylaluminium also attacks amine
        G[2, 2] -= amine
        G[1, 2] += amine
    if s == "B":                 # part of the conversions kills the site
        G[f, i] -= dead
    return G


def step_maps(order, k=rate, stretch=1.0, amine=0.0, leak=0.0, dead=0.0):
    maps = []
    for n, s in enumerate(order):
        prev = order[n - 1]
        t = pulse_s[s] * stretch
        maps.append(expm(t * (k[s] * generator(s, amine, dead)
                              + leak * k[prev] * generator(prev, amine, dead))))
    return maps


def cycle(order, **kw):
    return product_in_time(step_maps(order, **kw))


def steady_events(order, **kw):
    """Steady start-of-cycle surface and conversions per site in each step."""
    maps = step_maps(order, **kw)
    K = product_in_time(maps)
    p = np.linalg.lstsq(np.vstack([K - np.eye(3), np.ones(3)]),
                        np.array([0, 0, 0, 1.0]), rcond=None)[0]
    start, events = p.copy(), {}
    for s, M in zip(order, maps):
        q = M @ p
        f = ROUTE[s][1]
        events[s] = q[f] - p[f]
        p = q
    return start, events


K_fwd, K_rev = cycle("ABC"), cycle("CBA")
lam_fwd, lam_rev = dominant(K_fwd), dominant(K_rev)
orders = ["".join(o) for o in itertools.permutations("ABC")]
forward_class = ("ABC", "BCA", "CAB")
turnover = {}
inv_sum = sum(1 / conv[s] for s in "ABC")
for o in orders:
    ref = K_fwd if o in forward_class else K_rev
    assert np.allclose(np.poly(cycle(o)), np.poly(ref), atol=1e-12)
    ev = steady_events(o)[1]
    expected = 1 / (inv_sum - (2 if o in forward_class else 1))
    assert all(abs(ev[s] - expected) < 1e-11 for s in "ABC")
    turnover[o] = ev["A"]
assert spectral_distance(K_fwd, K_rev) > 0.1


# ---------- independent road: integrate the pulses, watch the thickness ----------
def pulse_ode(p, s, block=0.0):
    i, f = ROUTE[s]

    def rhs(_, q):
        r = q[i] * (1 - block * q[f])
        d = np.zeros(3)
        d[i], d[f] = -r, r
        return d
    return solve_ivp(rhs, (0, exposure[s]), p, method="DOP853",
                     rtol=1e-12, atol=1e-15).y[:, -1]


def growth_history(order, cycles):
    p, history = np.array([1.0, 0.0, 0.0]), []
    for _ in range(cycles):
        gain = 0.0
        for s in order:
            q = pulse_ode(p, s)
            f = ROUTE[s][1]
            gain += thick_nm[s] * (q[f] - p[f])
            p = q
        history.append(gain)
    return np.array(history)


grow_fwd, grow_rev = growth_history("ABC", 6), growth_history("CBA", 12)
d = np.diff(grow_rev)
measured_rev = d[-1] / d[-2]
assert abs(measured_rev - lam_rev) < 1e-7
d = np.diff(grow_fwd)
measured_sum, measured_prod = np.linalg.solve(
    [[d[1], -d[0]], [d[2], -d[1]]], [d[2], d[3]])
eig_f = conv_eigs(K_fwd)
assert abs(measured_sum - eig_f.sum()) < 1e-5
assert abs(measured_prod - eig_f.prod()) < 1e-5

# longer pulses: faster forward, slower reversed convergence
long_fwd = dominant(cycle("ABC", stretch=2.0))
long_rev = dominant(cycle("CBA", stretch=2.0))
assert abs(long_fwd) < abs(lam_fwd) and abs(long_rev) > abs(lam_rev)

# ---------- steric blocking: nonlinear steps ----------
block = 0.3


def blocked_step(p, s):
    """Closed solution of du/dt = -k u (1 - block*product)."""
    i, f = ROUTE[s]
    m = p[i] + p[f]
    r = 1 - block * m
    E = np.exp(-exposure[s] * r)
    q = p.copy()
    q[i] = p[i] * r * E / (r + block * p[i] * (1 - E))
    q[f] = m - q[i]
    return q


trial = np.array([0.5, 0.2, 0.3])
for s in "ABC":
    assert np.allclose(blocked_step(trial, s), pulse_ode(trial, s, block),
                       atol=1e-10)


def blocked_cycle(p, order):
    for s in order:
        p = blocked_step(p, s)
    return p


def blocked_jacobian(order):
    p = np.array([1.0, 0.0, 0.0])
    track = [p]
    for _ in range(300):
        p = blocked_cycle(p, order)
        track.append(p)
    J = np.zeros((3, 3))
    for k in range(3):
        q = p.astype(complex)
        q[k] += 1e-30j
        J[:, k] = blocked_cycle(q, order).imag / 1e-30
    return J, np.array(track)


J_fwd, _ = blocked_jacobian("ABC")
J_rev, track = blocked_jacobian("CBA")
for o in orders:
    ref = J_fwd if o in forward_class else J_rev
    assert np.allclose(np.poly(blocked_jacobian(o)[0]), np.poly(ref), atol=1e-10)
moves = np.diff(track[:, 0])
assert abs(moves[31] / moves[30] - dominant(J_rev)) < 1e-3
assert spectral_distance(J_fwd, J_rev) > 0.1

# ---------- other neglected effects ----------
cold = rate_constants(T0 - 10)
effects = [("ideal model", K_fwd, K_rev)]
for label, kw in (("amine attack, relative rate 0.1", dict(amine=0.1)),
                  ("amine attack, relative rate 1", dict(amine=1.0)),
                  ("carry-over 5 % of previous reactant", dict(leak=0.05)),
                  ("temperature lower by 10 K", dict(k=cold))):
    effects.append((label, cycle("ABC", **kw), cycle("CBA", **kw)))
effects.append((f"steric blocking {block}", J_fwd, J_rev))
dead = 0.02
loss = {}
for o in ("ABC", "CBA"):
    loss[o] = 1 - max(np.linalg.eigvals(cycle(o, dead=dead)).real)
    assert abs(loss[o] - dead * turnover[o]) < 0.05 * dead * turnover[o]
amine_events = {o: steady_events(o, amine=1.0)[1] for o in ("ABC", "CBA")}

# ---------- report ----------
print(f"temperature {T0:.0f} K, pressure {pressure_torr} Torr, "
      f"site area {site_area_nm2} nm^2")
for s in "ABC":
    print(f"{s}: molar mass {molar_mass[s]:.2f} g/mol, reaction probability "
          f"{reaction_prob[s]:.0e}, pulse {pulse_s[s]} s")
    print(f"   rate {rate[s]:.3f} 1/s, exposure {exposure[s]:.3f}, conversion "
          f"{conv[s]:.4f}, layer {thick_nm[s]} nm")
print(f"product abc = {np.prod(list(conv.values())):.4f}")
for name, K in (("forward", K_fwd), ("reverse", K_rev)):
    ev = conv_eigs(K)
    print(f"{name}: eigenvalue sum {ev.sum().real:.5f}, "
          f"product {ev.prod().real:.6f}")
    print("   eigenvalues", ", ".join(f"{v:.5f}" for v in ev.astype(complex)))
for o in orders:
    print(f"order {o}: largest |eigenvalue| {abs(dominant(cycle(o))):.5f}, "
          f"steady growth {turnover[o]*sum(thick_nm.values()):.4f} nm/cycle")
for name, v in (("forward", lam_fwd), ("reverse", lam_rev)):
    print(f"{name}: cycles for a hundredfold decay "
          f"{np.log(100)/-np.log(abs(v)):.2f}")
print("forward growth, cycles 1-6 (nm):", " ".join(f"{g:.4f}" for g in grow_fwd))
print("reverse growth, cycles 1-6 (nm):",
      " ".join(f"{g:.4f}" for g in grow_rev[:6]))
print(f"reverse eigenvalue from integrated growth: {measured_rev:.5f}")
print(f"forward sum and product from integrated growth: "
      f"{measured_sum:.5f}, {measured_prod:.6f}")
print(f"pulses doubled: forward |eigenvalue| {abs(long_fwd):.5f}, "
      f"reverse eigenvalue {long_rev.real:.5f}")
print("complete reactions: forward", np.round(sat_fwd, 6) + 0.0,
      "reverse", np.round(sat_rev, 6) + 0.0)
print(f"common detailed balance: commutator norm {commutator_size:.4f}, "
      f"spectral change below 1e-10: {balanced_gap < 1e-10}")
print("Neglected effects: forward |eigenvalue|; reverse dominant eigenvalue")
for label, F, R in effects:
    print(f"  {label}: {abs(dominant(F)):.4f}; {dominant(R):.4f}")
print(f"activation energy for the temperature test {barrier_eV} eV, "
      f"rate factor {cold['A']/rate['A']:.3f}")
for o in ("ABC", "CBA"):
    e = amine_events[o]
    print(f"amine attack at relative rate 1, order {o}: conversions per site "
          f"A {e['A']:.4f}, B {e['B']:.4f}, C {e['C']:.4f}")
print(f"dead-site fraction {dead} of B conversions: active sites lost per cycle "
      f"{100*loss['ABC']:.3f} % forward, {100*loss['CBA']:.3f} % reverse")
print("all tests passed")
```

Printed output:

```
temperature 400 K, pressure 0.01 Torr, site area 0.25 nm^2
A: molar mass 72.09 g/mol, reaction probability 1e-03, pulse 0.5 s
   rate 5.172 1/s, exposure 2.586, conversion 0.9247, layer 0.3 nm
B: molar mass 61.08 g/mol, reaction probability 5e-04, pulse 1.0 s
   rate 2.809 1/s, exposure 2.809, conversion 0.9397, layer 0.3 nm
C: molar mass 98.06 g/mol, reaction probability 3e-04, pulse 1.5 s
   rate 1.330 1/s, exposure 1.995, conversion 0.8640, layer 0.4 nm
product abc = 0.7508
forward: eigenvalue sum 0.02236, product 0.000617
   eigenvalues 0.01118+0.02219j, 0.01118-0.02219j
reverse: eigenvalue sum -0.72845, product 0.000617
   eigenvalues -0.00085+0.00000j, -0.72760+0.00000j
order ABC: largest |eigenvalue| 0.02484, steady growth 0.7675 nm/cycle
order ACB: largest |eigenvalue| 0.72760, steady growth 0.4342 nm/cycle
order BAC: largest |eigenvalue| 0.72760, steady growth 0.4342 nm/cycle
order BCA: largest |eigenvalue| 0.02484, steady growth 0.7675 nm/cycle
order CAB: largest |eigenvalue| 0.02484, steady growth 0.7675 nm/cycle
order CBA: largest |eigenvalue| 0.72760, steady growth 0.4342 nm/cycle
forward: cycles for a hundredfold decay 1.25
reverse: cycles for a hundredfold decay 14.48
forward growth, cycles 1-6 (nm): 0.8384 0.7673 0.7674 0.7675 0.7675 0.7675
reverse growth, cycles 1-6 (nm): 0.2774 0.2816 0.5455 0.3533 0.4931 0.3914
reverse eigenvalue from integrated growth: -0.72760
forward sum and product from integrated growth: 0.02236, 0.000617
pulses doubled: forward |eigenvalue| 0.00062, reverse eigenvalue -0.97221
complete reactions: forward [0. 0.] reverse [-1.  0.]
common detailed balance: commutator norm 0.0089, spectral change below 1e-10: True
Neglected effects: forward |eigenvalue|; reverse dominant eigenvalue
  ideal model: 0.0248; -0.7276+0.0000j
  amine attack, relative rate 0.1: 0.0218; -0.5444+0.0000j
  amine attack, relative rate 1: 0.0102; 0.0102+0.0000j
  carry-over 5 % of previous reactant: 0.0193; -0.5238+0.0000j
  temperature lower by 10 K: 0.0501; -0.5713+0.0000j
  steric blocking 0.3: 0.0328; -0.6024+0.0000j
activation energy for the temperature test 0.3 eV, rate factor 0.810
amine attack at relative rate 1, order ABC: conversions per site A 0.8729, B 0.8729, C 0.7620
amine attack at relative rate 1, order CBA: conversions per site A 0.8729, B 0.8729, C 0.0574
dead-site fraction 0.02 of B conversions: active sites lost per cycle 1.535 % forward, 0.873 % reverse
all tests passed
```
